# Surface Concentration in a Resist under Constant Amine Flux: test program

```python
"""Constant amine flux into a clean, nonreacting, semi-infinite resist.

Result under test: C(0,t) = 2 F sqrt(t / (pi D)).
C: amine concentration (1/nm^3), F: net entering flux (1/(nm^2 s)),
D: amine diffusivity in resist (nm^2/s), t: time (s), x: depth (nm).
The reference is a finite-volume solution of the diffusion equation.
Material parameters are rough typical values, not measurements.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import dawsn, erfc, exprel


def ierfc(u):
    """Integral of erfc from u to infinity."""
    return np.exp(-u**2) / np.sqrt(np.pi) - u * erfc(u)


def surface_law(flux, diffusivity, time):
    return 2 * flux * np.sqrt(time / (np.pi * diffusivity))


def profile_law(depth, flux, diffusivity, time):
    eta = depth / (2 * np.sqrt(diffusivity * time))
    return (surface_law(flux, diffusivity, time) * np.exp(-eta**2)
            - flux * depth / diffusivity * erfc(eta))


def solve_film(flux, diffusivity, times, thickness,
               return_speed=0.0, loss_rate=0.0, cells=1000):
    """Finite volumes in space, exact in time; sealed substrate.

    Net surface flux = flux - return_speed * surface concentration.
    Returns cell centres, profiles and surface concentrations.
    """
    dx = thickness / cells
    half_cell = dx / (2 * diffusivity)
    damping = 1 + return_speed * half_cell
    diagonal = np.full(cells, -2 * diffusivity / dx**2 - loss_rate)
    diagonal[0] += diffusivity / dx**2 - return_speed / (damping * dx)
    diagonal[-1] += diffusivity / dx**2
    off_diagonal = np.full(cells - 1, diffusivity / dx**2)
    rates, modes = eigh_tridiagonal(diagonal, off_diagonal)
    source = modes[0] * flux / (damping * dx)
    profiles, surfaces = [], []
    for time in times:
        values = modes @ (time * exprel(rates * time) * source)
        net_flux = (flux - return_speed * values[0]) / damping
        profiles.append(values)
        surfaces.append(values[0] + net_flux * half_cell)
    centres = (np.arange(cells) + 0.5) * dx
    return centres, np.array(profiles), np.array(surfaces)


# ---------- inputs of the example ----------
T = 363.15              # bake temperature, K
t_bake = 60.0           # s
L = 300.0               # film thickness, nm
D = 30.0                # amine diffusivity in resist, nm^2/s
mole_fraction = 1e-9    # amine in air
D_air_cm = 0.08         # amine diffusivity in air, cm^2/s
gap_cm = 1.0            # still-air layer, cm
p_low, n_low = 0.005, 4.5   # low-volatility amine: Torr, liquid 1/nm^3
p_vol, n_vol = 10.0, 6.2    # volatile amine: Torr, liquid 1/nm^3
acid = 0.03             # acid in exposed resist, 1/nm^3
capture_radius = 0.5    # acid-amine reaction radius, nm
E_act = 1.0             # activation energy of D, eV

# ---------- flux and partition ratios ----------
air_density = const.atm / (const.k * T) * 1e-27
amine_air = mole_fraction * air_density
h = D_air_cm / gap_cm * 1e7                  # nm/s
F = h * amine_air


def partition_ratio(pressure_torr, liquid_density):
    """Dilute athermal solution in a long polymer: activity = e * phi."""
    vapour = pressure_torr * const.torr / (const.k * T) * 1e-27
    return liquid_density / (np.e * vapour)


K_low = partition_ratio(p_low, n_low)
K_vol = partition_ratio(p_vol, n_vol)
C_surface = surface_law(F, D, t_bake)
length = np.sqrt(D * t_bake)

# ---------- surface law, profile, flux and rate against the solver ----------
times = np.array([15.0, 30.0, 0.99 * t_bake, t_bake, 1.01 * t_bake])
x, profiles, surfaces = solve_film(F, D, times, L)
assert np.allclose(surfaces, surface_law(F, D, times), rtol=5e-4)
_, _, slow = solve_film(F, D / 4, [t_bake], L)
assert np.isclose(slow[0], surface_law(F, D / 4, t_bake), rtol=5e-4)
C_numeric = surfaces[3]
profile_error = np.max(np.abs(profiles[3] - profile_law(x, F, D, t_bake)))
assert profile_error < 1e-3 * C_surface
faces = (x[1:] + x[:-1]) / 2
inner_flux = -D * np.diff(profiles[3]) / np.diff(x)
assert np.max(np.abs(inner_flux / F - erfc(faces / (2 * length)))) < 1e-3
surface_rate = (surfaces[4] - surfaces[2]) / (times[4] - times[2])
assert np.isclose(surface_rate, F / np.sqrt(np.pi * D * t_bake), rtol=2e-3)

# ---------- closed profile: equation, boundary flux, total uptake ----------
xs, ts, Ds, Fs = sp.symbols("x t D F", positive=True)
Cs = (2 * Fs * sp.sqrt(ts / (sp.pi * Ds)) * sp.exp(-xs**2 / (4 * Ds * ts))
      - Fs * xs / Ds * sp.erfc(xs / (2 * sp.sqrt(Ds * ts))))
assert sp.simplify(sp.diff(Cs, ts) - Ds * sp.diff(Cs, xs, 2)) == 0
assert sp.simplify((-Ds * sp.diff(Cs, xs)).subs(xs, 0) - Fs) == 0
scaled_uptake = quad(lambda u: profile_law(u * length, F, D, t_bake)
                     / C_surface, 0, 20)[0]
uptake = scaled_uptake * length * C_surface
assert np.isclose(uptake, F * t_bake, rtol=1e-7)

# ---------- re-evaporation ----------
v_low, v_vol = h / K_low, h / K_vol
C_return = solve_film(F, D, [t_bake], L, return_speed=v_low)[2][0]
loss_numeric = 1 - C_return / C_numeric
loss_first = v_low / 2 * np.sqrt(np.pi * t_bake / D)
assert abs(loss_numeric - loss_first) < loss_first**2  # next order remains
C_volatile = solve_film(F, D, [t_bake], L, return_speed=v_vol)[2][0]
C_equilibrium = K_vol * amine_air
assert np.isclose(C_volatile, C_equilibrium, rtol=0.01)

# ---------- neutralisation by acid in exposed resist ----------
k_loss = 4 * np.pi * D * capture_radius * acid
C_react = solve_film(F, D, [t_bake], L, loss_rate=k_loss)[2][0]
C_react_formula = F / np.sqrt(k_loss * D)
assert np.isclose(C_react, C_react_formula, rtol=0.01)  # grid error
acid_used = k_loss * C_react * t_bake / acid
assert acid_used < 0.1  # acid nearly constant, as the loss rate assumes

# ---------- finite film ----------
u_film = brentq(lambda u: 2 * np.sqrt(np.pi) * ierfc(u) - 0.01, 0.5, 5)
t_film = L**2 / (D * u_film**2)
C_film = solve_film(F, D, [t_film], L)[2][0]
film_excess = C_film / surface_law(F, D, t_film) - 1
assert abs(film_excess - 0.01) < 5e-4

# ---------- start-up of an air layer first filled evenly with amine ----------
air_time = gap_cm**2 / D_air_cm
mode = np.arange(1, 20001)
root = mode * np.pi * np.sqrt(t_bake / air_time)
startup_sum = np.sum(2 * dawsn(root) / root)
startup_estimate = air_time / (6 * t_bake)
assert np.isclose(startup_sum, startup_estimate, rtol=0.05)

# ---------- temperature and swelling ----------
D_hot = D * np.exp(E_act * const.e / const.k * (1 / T - 1 / (T + 1)))
temperature_shift = surface_law(F, D_hot, t_bake) / C_surface - 1
volume_fraction = C_surface / n_low
half_eta = brentq(lambda u: np.sqrt(np.pi) * ierfc(u) - 0.5, 0, 3)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Bake temperature", T, "K")
show("Bake time", t_bake, "s")
show("Film thickness", L, "nm")
show("Amine diffusivity in resist D", D, "nm^2/s")
show("Amine mole fraction in air", mole_fraction * 1e9, "ppb")
show("Amine diffusivity in air", D_air_cm, "cm^2/s")
show("Still-air layer", gap_cm, "cm")
show("Air number density", air_density, "nm^-3")
show("Amine density in air", amine_air, "nm^-3")
show("Gas transfer speed h", h, "nm/s")
show("Flux F", F, "nm^-2 s^-1")
show("Flux F, converted", F * 1e14, "cm^-2 s^-1")
show("Uptake in bake", uptake, "nm^-2")
show("Diffusion length sqrt(Dt)", length, "nm")
show("Surface concentration, law", C_surface, "nm^-3")
show("Surface concentration, solver", C_numeric, "nm^-3")
show("Surface concentration, converted", C_surface * 1e21, "cm^-3")
show("Law at 15 s", surface_law(F, D, 15.0), "nm^-3")
show("Solver at 15 s", surfaces[0], "nm^-3")
show("Law at 60 s with D/4", surface_law(F, D / 4, t_bake), "nm^-3")
show("Solver at 60 s with D/4", slow[0], "nm^-3")
show("Surface rate at 60 s, solver", surface_rate, "nm^-3 s^-1")
show("Depth of half surface value", 2 * length * half_eta, "nm")
for depth in (25.0, 50.0, 100.0):
    show(f"Concentration at {depth:.0f} nm",
         profile_law(depth, F, D, t_bake), "nm^-3")
show("Low-volatility amine vapour pressure", p_low, "Torr")
show("Low-volatility amine liquid density", n_low, "nm^-3")
show("Low-volatility amine partition ratio K", K_low)
show("Return speed v = h/K", v_low, "nm/s")
show("Re-evaporation loss, first order", 100 * loss_first, "%")
show("Re-evaporation loss, solver", 100 * loss_numeric, "%")
show("Volatile amine vapour pressure", p_vol, "Torr")
show("Volatile amine liquid density", n_vol, "nm^-3")
show("Volatile amine partition ratio K", K_vol)
show("Volatile amine equilibrium value", C_equilibrium, "nm^-3")
show("Volatile amine surface value, solver", C_volatile, "nm^-3")
show("Law / solver for volatile amine", C_surface / C_volatile)
show("Acid in exposed resist", acid, "nm^-3")
show("Acid-amine capture radius", capture_radius, "nm")
show("Neutralisation rate k", k_loss, "s^-1")
show("Surface amine with acid, formula", C_react_formula, "nm^-3")
show("Surface amine with acid, solver", C_react, "nm^-3")
show("With acid / without acid, solver", C_react / C_numeric)
show("Surface acid used in bake", 100 * acid_used, "%")
show("Time for 1% finite-film excess", t_film, "s")
show("Finite-film excess then, solver", 100 * film_excess, "%")
show("Air-layer start-up excess, estimate", 100 * startup_estimate, "%")
show("Air-layer start-up excess, mode sum", 100 * startup_sum, "%")
show("Activation energy of D", E_act, "eV")
show("Surface value change for +1 K", 100 * temperature_shift, "%")
show("Amine volume fraction at surface", volume_fraction)
print("OK")
```

It prints:

```
Bake temperature: 363.1 K
Bake time: 60 s
Film thickness: 300 nm
Amine diffusivity in resist D: 30 nm^2/s
Amine mole fraction in air: 1 ppb
Amine diffusivity in air: 0.08 cm^2/s
Still-air layer: 1 cm
Air number density: 0.02021 nm^-3
Amine density in air: 2.021e-11 nm^-3
Gas transfer speed h: 8e+05 nm/s
Flux F: 1.617e-05 nm^-2 s^-1
Flux F, converted: 1.617e+09 cm^-2 s^-1
Uptake in bake: 0.00097 nm^-2
Diffusion length sqrt(Dt): 42.43 nm
Surface concentration, law: 2.58e-05 nm^-3
Surface concentration, solver: 2.58e-05 nm^-3
Surface concentration, converted: 2.58e+16 cm^-3
Law at 15 s: 1.29e-05 nm^-3
Solver at 15 s: 1.29e-05 nm^-3
Law at 60 s with D/4: 5.16e-05 nm^-3
Solver at 60 s with D/4: 5.16e-05 nm^-3
Surface rate at 60 s, solver: 2.15e-07 nm^-3 s^-1
Depth of half surface value: 29.68 nm
Concentration at 25 nm: 1.453e-05 nm^-3
Concentration at 50 nm: 7.327e-06 nm^-3
Concentration at 100 nm: 1.282e-06 nm^-3
Low-volatility amine vapour pressure: 0.005 Torr
Low-volatility amine liquid density: 4.5 nm^-3
Low-volatility amine partition ratio K: 1.245e+07
Return speed v = h/K: 0.06425 nm/s
Re-evaporation loss, first order: 8.053 %
Re-evaporation loss, solver: 7.534 %
Volatile amine vapour pressure: 10 Torr
Volatile amine liquid density: 6.2 nm^-3
Volatile amine partition ratio K: 8578
Volatile amine equilibrium value: 1.733e-07 nm^-3
Volatile amine surface value, solver: 1.726e-07 nm^-3
Law / solver for volatile amine: 149.5
Acid in exposed resist: 0.03 nm^-3
Acid-amine capture radius: 0.5 nm
Neutralisation rate k: 5.655 s^-1
Surface amine with acid, formula: 1.241e-06 nm^-3
Surface amine with acid, solver: 1.244e-06 nm^-3
With acid / without acid, solver: 0.04821
Surface acid used in bake: 1.407 %
Time for 1% finite-film excess: 958.8 s
Finite-film excess then, solver: 1 %
Air-layer start-up excess, estimate: 3.472 %
Air-layer start-up excess, mode sum: 3.497 %
Activation energy of D: 1 eV
Surface value change for +1 K: -4.293 %
Amine volume fraction at surface: 5.733e-06
OK
```
